# Saturated Island Density in Extreme Incomplete Condensation: Two Derivations: a numerical check

```python
# Result under test: for compact three-dimensional islands that grow only by
# direct impingement while nearly all adatoms desorb, the saturated density is
#     n_sat = C (J/v)^(2/3), proportional to F^(2 i/3) at fixed temperature.
# F: flux (atoms/m^2/s); J: nucleation rate per bare area; v: island edge speed;
# i: critical size; C: pure number; lam: adatom diffusion length before desorption;
# x: adatoms per site; N0: site density; tau: adatom lifetime; D: diffusivity.
import numpy as np
from scipy import constants, special
from scipy.integrate import solve_ivp, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree

KB = constants.k / constants.e          # eV/K

# ---------- example parameters (illustrative values) ----------
T0 = 550.0              # K
rate = 0.2e-9           # deposited thickness per time, m/s
omega = 1.7e-29         # atomic volume, m^3
site = 0.39e-9          # spacing of triangular adsorption net, m
nu = 1.0e13             # attempt frequency, 1/s
Ea, Ed, Eb = 0.60, 0.40, 0.50   # adsorption, diffusion, pair bond, eV
Ecoh = 6 * Eb           # bulk binding by counting 12 half-bonds, eV
Etrap = 0.50            # extra binding at a surface trap, eV
N0 = 2 / (np.sqrt(3) * site**2)
F0 = rate / omega
C2, C3 = 3, 2           # dimers and triangular trimers per site
i_crit = 2


def capture_number(X):
    return 2 * np.pi * X * special.k1(X) / special.k0(X)


def surface(F, T):
    kT = KB * T
    tau = np.exp(Ea / kT) / nu
    D = site**2 * nu / 4 * np.exp(-Ed / kT)
    lam = np.sqrt(D * tau)
    n1 = F * tau
    sigma = capture_number(site / lam)
    return kT, tau, D, lam, n1, sigma


def nucleation_formula(F, T):
    kT, tau, D, lam, n1, sigma = surface(F, T)
    n2 = N0 * C2 * (n1 / N0)**2 * np.exp(Eb / kT)
    return sigma * D * n1 * n2


def cluster_rates(F, T, bond):
    kT, tau, D, lam, n1, sigma = surface(F, T)
    grow = sigma * D * n1
    break2 = sigma * D * N0 / (C2 * np.exp(bond / kT))
    break3 = sigma * D * N0 * C2 / C3 * np.exp(-2 * bond / kT)
    leave2, leave3 = nu * np.exp(-2 * Ea / kT), nu * np.exp(-3 * Ea / kT)
    return grow, break2, break3, leave2, leave3


def nucleation_kinetic(F, T):
    # steady dimer and trimer populations; tetramers are taken as stable
    n1 = surface(F, T)[4]
    g, b2, b3, d2, d3 = cluster_rates(F, T, Eb)
    matrix = np.array([[b2 + g + d2, -b3], [-g, b3 + g + d3]])
    n2, n3 = np.linalg.solve(matrix, np.array([g * n1, 0.0]))
    return g * n3


# ---------- test: cluster populations by enumerating a lattice gas ----------
states = np.arange(2**16)
occ = ((states[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)


def at(array, d):
    return np.roll(array, (-d[0], -d[1]), axis=(1, 2))


half = [(1, 0), (0, 1), (1, -1)]
six = half + [(-a, -b) for a, b in half]
degree = sum(at(occ, d) for d in six)
atoms = occ.sum(axis=(1, 2))
bonds = (occ * degree).sum(axis=(1, 2)) / 2
single = occ * (degree == 0)
end = occ * (degree == 1)
corner = occ * (degree == 2)
dimers = sum((end * at(end, d)).sum(axis=(1, 2)) for d in half)
trimers = sum((corner * at(corner, (1, 0)) * at(corner, d)).sum(axis=(1, 2))
              for d in [(0, 1), (1, -1)])
fug, bond_kT, trap_kT = 1e-5, 3.0, 2.0
weight = np.exp(atoms * np.log(fug) + bonds * bond_kT)
weight_sum = weight.sum()
x_enum = (weight * single.sum(axis=(1, 2))).sum() / weight_sum / 16
dimer_enum = (weight * dimers).sum() / weight_sum / 16
trimer_enum = (weight * trimers).sum() / weight_sum / 16
dimer_ratio = dimer_enum / (C2 * x_enum**2 * np.exp(bond_kT))
trimer_ratio = trimer_enum / (C3 * x_enum**3 * np.exp(3 * bond_kT))
assert abs(dimer_ratio - 1) < 0.01
assert abs(trimer_ratio - 1) < 0.01
weight_trap = weight * np.exp(trap_kT * occ[:, 0, 0])
on_trap = sum((end * at(end, d))[:, 0, 0] for d in six)
trapped = (weight_trap * on_trap).sum() / weight_trap.sum()
# one trap holds i*exp(trap_kT) times the dimers that belong to one free site
assert abs(trapped / (dimer_enum * i_crit * np.exp(trap_kT)) - 1) < 0.01

# ---------- test: capture number from the radial diffusion equation ----------
kT, tau, D, lam, n1, sigma = surface(F0, T0)
X0 = site / lam
h = 0.003
xr = X0 + h * np.arange(5001)
inner = xr[1:-1]
band = np.zeros((3, inner.size))
band[0, 1:] = ((inner + h / 2) / (inner * h**2))[:-1]
band[1] = -2 / h**2 - 1
band[2, :-1] = ((inner - h / 2) / (inner * h**2))[1:]
rhs = -np.ones(inner.size)
rhs[-1] -= (inner[-1] + h / 2) / (inner[-1] * h**2)   # far density equals F*tau
u = solve_banded((1, 1), band, rhs)
sigma_fd = 2 * np.pi * X0 * (4 * u[0] - u[1]) / (2 * h)
assert abs(sigma_fd / sigma - 1) < 0.01

# ---------- test: edge speed from the atom count of one hemisphere ----------
v0 = omega * F0 / 2


def radius(m):
    return (3 * omega * m / (2 * np.pi))**(1 / 3)


m_start = 2 * np.pi * (1e-9)**3 / (3 * omega)
t_test = 300.0
sol = solve_ivp(lambda t, m: F0 * np.pi * radius(m)**2, (0, t_test), [m_start],
                rtol=1e-9, atol=1e-6)
assert abs((radius(sol.y[0, -1]) - 1e-9) / t_test / v0 - 1) < 1e-4


# ---------- simulation of random nucleation and growth on a periodic area ----
def grow_film(J, v, L, rng):
    px, py, birth = np.empty(30000), np.empty(30000), np.empty(30000)
    n, t, misses = 0, 0.0, 0
    while misses < 1500:                # stop when the area is practically full
        t += rng.exponential(1 / (J * L * L))
        a, b = rng.random(2) * L
        dx = np.abs(px[:n] - a)
        dy = np.abs(py[:n] - b)
        dx = np.minimum(dx, L - dx)
        dy = np.minimum(dy, L - dy)
        if np.any(dx * dx + dy * dy < (v * (t - birth[:n]))**2):
            misses += 1
        else:
            px[n], py[n], birth[n] = a, b, t
            n += 1
            misses = 0
    pts, birth = np.column_stack((px[:n], py[:n])), birth[:n]
    t_last = birth[-1]
    pairs = cKDTree(pts, boxsize=L).query_pairs(2 * v * t_last,
                                                output_type='ndarray')
    p, q = pairs.T
    gap = np.abs(pts[p] - pts[q])
    gap = np.minimum(gap, L - gap)
    dist = np.hypot(gap[:, 0], gap[:, 1])
    best, t_best = 0, 0.0
    for t in np.linspace(0.05, 1.0, 58) * t_last:
        reach = v * (t - birth)
        link = (reach[p] > 0) & (reach[q] > 0) & (dist < reach[p] + reach[q])
        graph = coo_matrix((np.ones(link.sum()), (p[link], q[link])), shape=(n, n))
        groups = connected_components(graph, directed=False)[0]
        separate = groups - np.count_nonzero(birth > t)
        if separate > best:
            best, t_best = separate, t
    return n / L**2, best / L**2, t_best


rng = np.random.default_rng(12345)
L = 40.0
flux_ratio = 3.0
base = np.array([grow_film(1.0, 1.0, L, rng) for _ in range(2)])
base_mean = base.mean(axis=0)
scaled = [row for row in base]
p_total, p_separate = {}, {}
for size in (1, 2):
    Js, vs = flux_ratio**(size + 1), flux_ratio
    run = np.array(grow_film(Js, vs, L, rng))
    p_total[size] = np.log(run[0] / base_mean[0]) / np.log(flux_ratio)
    p_separate[size] = np.log(run[1] / base_mean[1]) / np.log(flux_ratio)
    assert abs(p_total[size] - 2 * size / 3) < 0.06
    assert abs(p_separate[size] - 2 * size / 3) < 0.06
    unit = (Js / vs)**(2 / 3)
    scaled.append(np.array([run[0] / unit, run[1] / unit,
                            run[2] * (Js * vs**2)**(1 / 3)]))
C_total_sim, C_sep, time_sep = np.mean(scaled, axis=0)
C_total = special.gamma(4 / 3) * (3 / np.pi)**(1 / 3)
assert abs(C_total_sim / C_total - 1) < 0.03

# ---------- test: nucleation rate against cluster kinetics ----------
J0 = nucleation_formula(F0, T0)
J_kin = nucleation_kinetic(F0, T0)
assert abs(J_kin / J0 - 1) < 0.06
s = 1.05
order_J = np.log(nucleation_kinetic(F0 * s, T0)
                 / nucleation_kinetic(F0 / s, T0)) / (2 * np.log(s))
assert abs(order_J - (i_crit + 1)) < 0.06
p_kinetic = 2 / 3 * (order_J - 1)

# activation energy of the saturated density, kinetics against formula
dT = 5.0
E_kin = 2 / 3 * np.log(nucleation_kinetic(F0, T0 - dT)
                       / nucleation_kinetic(F0, T0 + dT)) \
    / (1 / (KB * (T0 - dT)) - 1 / (KB * (T0 + dT)))
E_formula = 2 / 3 * (Eb + (i_crit + 1) * Ea - Ed)
assert abs(E_kin - E_formula) < 0.07    # capture number varies weakly with T

# pair-bond window in which the dimer is the critical cluster
bond_low = kT / 2 * np.log(C2 * N0 / (C3 * n1))
bond_high = kT * np.log(N0 / (C2 * n1))
g_lo, _, b3_lo, _, _ = cluster_rates(F0, T0, bond_low)
g_hi, b2_hi, _, _, _ = cluster_rates(F0, T0, bond_high)
assert abs(b3_lo / g_lo - 1) < 1e-6 and abs(b2_hi / g_hi - 1) < 1e-6
assert bond_low < Eb < bond_high


# ---------- finite diffusion length: edge capture and depleted rim ----------
def density_with_diffusion(J, v, length, r_start, size):
    scale = (v / J)**(1 / 3)
    r = np.geomspace(r_start, r_start + 6 * scale, 1500)
    k0r = special.k0e(r / length)
    speed = v * (1 + 2 * length / r * special.k1e(r / length) / k0r)
    age = cumulative_trapezoid(1 / speed, r, initial=0)
    out = np.linspace(0, 12, 400) * length
    rho = r[:, None] + out
    profile = 1 - special.k0e(rho / length) / k0r[:, None] * np.exp(-out / length)
    rim = trapezoid(2 * np.pi * rho * (1 - profile**(size + 1)), out, axis=1)
    blocked = J * cumulative_trapezoid(np.pi * r**2 + rim, age, initial=0)
    return J * trapezoid(np.exp(-blocked), age)


assert abs(density_with_diffusion(1.0, 1.0, 1e-4, 1e-4, 2) / C_total - 1) < 0.01


def corrected(F):
    return density_with_diffusion(nucleation_formula(F, T0), omega * F / 2,
                                  lam, site, i_crit)


def local_exponent(F):
    return np.log(corrected(F * s) / corrected(F / s)) / (2 * np.log(s))


p_low, p_mid, p_high = [local_exponent(F0 * f) for f in (0.1, 1.0, 10.0)]
assert p_high < p_mid < p_low < 2 * i_crit / 3

# ---------- worked example ----------
unit_density = (J0 / v0)**(2 / 3)
n_total = C_total * unit_density
n_sep = C_sep * unit_density
t_unit = (J0 * v0**2)**(-1 / 3)
t_peak = time_sep * t_unit
coverage = 1 - np.exp(-np.pi * J0 * v0**2 * t_peak**3 / 3)
tt = np.linspace(0, t_peak, 2001)
condensed = trapezoid(1 - np.exp(-np.pi * J0 * v0**2 * tt**3 / 3), tt) / t_peak
grow, break2, break3, leave2, leave3 = cluster_rates(F0, T0, Eb)
direct = F0 * 2 / N0 / grow             # dimer covers about two sites
evaporation = N0 * nu * np.exp(-Ecoh / kT) / F0
trap_fraction = np.exp(-Etrap / kT) / i_crit

print(f"temperature {T0:.0f} K, kT {kT:.4f} eV")
print(f"deposition rate {rate*1e9:.2f} nm/s, flux {F0:.3e} m^-2 s^-1")
print(f"atomic volume {omega*1e27:.4f} nm^3, site spacing {site*1e9:.2f} nm")
print(f"site density {N0:.3e} m^-2, attempt frequency {nu:.1e} s^-1")
print(f"adsorption {Ea:.2f} eV, diffusion {Ed:.2f} eV, pair bond {Eb:.2f} eV")
print(f"adatom lifetime {tau:.3e} s, diffusivity {D:.3e} m^2/s")
print(f"diffusion length {lam*1e9:.3f} nm")
print(f"adatom density {n1:.3e} m^-2, per site {n1/N0:.3e}")
print(f"dimer density {J0/(sigma*D*n1):.3e} m^-2")
print(f"capture number: formula {sigma:.3f}, finite differences {sigma_fd:.3f}")
print(f"lattice gas / formula: dimers {dimer_ratio:.4f}, trimers {trimer_ratio:.4f}")
print(f"nucleation rate {J0:.3e} m^-2 s^-1, kinetic/formula {J_kin/J0:.3f}")
print(f"kinetic flux order of nucleation {order_J:.3f}")
print(f"density exponent from kinetics {p_kinetic:.3f}, ideal {2*i_crit/3:.3f}")
print(f"edge speed {v0*1e9:.3f} nm/s")
print(f"C for all nuclei: formula {C_total:.4f}, simulation {C_total_sim:.3f}")
print(f"C for peak of separate islands, simulation {C_sep:.3f}")
print(f"peak time in units (J v^2)^(-1/3), simulation {time_sep:.2f}")
for size in (1, 2):
    print(f"simulated exponent i={size}: all {p_total[size]:.3f}, "
          f"separate {p_separate[size]:.3f}, ideal {2*size/3:.3f}")
print(f"(J/v)^(2/3) {unit_density:.3e} m^-2")
print(f"all nuclei {n_total:.3e} m^-2 = {n_total*1e-4:.3e} cm^-2")
print(f"peak separate islands {n_sep:.3e} m^-2 = {n_sep*1e-4:.3e} cm^-2")
print(f"spacing n^(-1/2) of separate islands {n_sep**-0.5*1e9:.1f} nm")
print(f"time unit {t_unit:.0f} s, peak time {t_peak:.0f} s")
print(f"without edge diffusion: radius of oldest islands at peak {v0*t_peak*1e9:.1f} nm")
print(f"without edge diffusion: coverage at peak {coverage:.3f}, condensed fraction to then {condensed:.3f}")
print(f"density factor for doubled flux, ideal {2**(2*i_crit/3):.3f}")
print(f"activation energy: formula {E_formula:.3f} eV, kinetics {E_kin:.3f} eV")
print(f"dimer: growth {grow:.3e}, breakup {break2:.3e}, desorption {leave2:.3e} s^-1")
print(f"trimer: breakup {break3:.3e}, desorption {leave3:.3e} s^-1")
print(f"pair-bond window for i=2: {bond_low:.3f} to {bond_high:.3f} eV")
print(f"finite diffusion length: all-nuclei density factor {corrected(F0)/n_total:.3f}")
print(f"local exponent, critical size held fixed, at 0.1, 1, 10 times flux: {p_low:.3f}, {p_mid:.3f}, {p_high:.3f}")
print(f"impingement on top of dimer / diffusion capture by dimer {direct:.3f}")
print(f"evaporation from islands / flux {evaporation:.1e} (binding {Ecoh:.2f} eV)")
print(f"trap fraction doubling critical clusters {trap_fraction:.2e} ({Etrap:.2f} eV)")
print("no test failed")
```

Running it gives:

```
temperature 550 K, kT 0.0474 eV
deposition rate 0.20 nm/s, flux 1.176e+19 m^-2 s^-1
atomic volume 0.0170 nm^3, site spacing 0.39 nm
site density 7.592e+18 m^-2, attempt frequency 1.0e+13 s^-1
adsorption 0.60 eV, diffusion 0.40 eV, pair bond 0.50 eV
adatom lifetime 3.147e-08 s, diffusivity 8.218e-11 m^2/s
diffusion length 1.608 nm
adatom density 3.703e+11 m^-2, per site 4.877e-08
dimer density 2.067e+09 m^-2
capture number: formula 3.760, finite differences 3.760
lattice gas / formula: dimers 1.0000, trimers 1.0001
nucleation rate 2.366e+11 m^-2 s^-1, kinetic/formula 0.969
kinetic flux order of nucleation 3.015
density exponent from kinetics 1.343, ideal 1.333
edge speed 0.100 nm/s
C for all nuclei: formula 0.8794, simulation 0.861
C for peak of separate islands, simulation 0.395
peak time in units (J v^2)^(-1/3), simulation 0.57
simulated exponent i=1: all 0.665, separate 0.668, ideal 0.667
simulated exponent i=2: all 1.342, separate 1.335, ideal 1.333
(J/v)^(2/3) 1.775e+14 m^-2
all nuclei 1.561e+14 m^-2 = 1.561e+10 cm^-2
peak separate islands 7.009e+13 m^-2 = 7.009e+09 cm^-2
spacing n^(-1/2) of separate islands 119.4 nm
time unit 751 s, peak time 431 s
without edge diffusion: radius of oldest islands at peak 43.1 nm
without edge diffusion: coverage at peak 0.180, condensed fraction to then 0.047
density factor for doubled flux, ideal 2.520
activation energy: formula 1.267 eV, kinetics 1.252 eV
dimer: growth 1.144e+02, breakup 2.049e+04, desorption 1.010e+02 s^-1
trimer: breakup 2.416e+00, desorption 3.208e-04 s^-1
pair-bond window for i=2: 0.409 to 0.746 eV
finite diffusion length: all-nuclei density factor 0.828
local exponent, critical size held fixed, at 0.1, 1, 10 times flux: 1.303, 1.234, 1.036
impingement on top of dimer / diffusion capture by dimer 0.027
evaporation from islands / flux 2.1e-15 (binding 3.00 eV)
trap fraction doubling critical clusters 1.31e-05 (0.50 eV)
no test failed
```
